# Why endothermic chemical transport carries a solid from hot to cold

A sealed silica tube holds zinc sulfide powder at one end and a little iodine. The powder end is kept at 1200 K, the other at 1100 K. Zinc sulfide disappears from the hot end and grows at the cold end, while the iodine is used again and again. For a different solid and agent the source may have to sit at the cold end instead. What decides the direction? Reactions run faster at the hot end in both cases, so reaction speed cannot be the answer.

## What happens in the tube

Let a pure solid A react with a gaseous agent B to give volatile products,

$$\mathrm{A(s)}+b\,\mathrm{B(g)}\rightleftharpoons\sum_j\nu_j\,\mathrm{C}_j(\mathrm g),\qquad s=\sum_j\nu_j .$$

The volatilisation heat $\Delta H$ refers to the reaction written in this direction. Solid A is present at both ends, nothing else condenses, and this is the one reaction among the gas species. The total pressure $P$ is uniform. The gas moves by diffusion, together with the net drift (Stefan flow) that arises when the reaction changes the number of gas molecules. Thermal diffusion and convection are left out at first.

The axis $z$ runs from the hot end to the cold end, and $J>0$ is a flux of A towards the cold. In the steady state each product carries its share of A and the agent returns, so $J_i=\nu_iJ$ for every gas species, with $\nu_B=-b$.

With pressures in bar, the reaction quotient is $Q=\prod_i(Px_i)^{\nu_i}$, where $x_i$ are mole fractions. Where gas and solid are in equilibrium, $Q=K$, and

$$\frac{d\ln K}{dT}=\frac{\Delta H}{RT^2}.\tag{1}$$

For $\Delta H>0$ the hot end therefore has the larger $K$. It remains to show that A flows from the larger $K$ to the smaller.

## Why the larger K is the source

Diffusion in a gas mixture at uniform pressure obeys the Maxwell–Stefan equations,

$$\frac{dx_i}{dz}=\sum_{j\ne i}\frac{x_iJ_j-x_jJ_i}{cD_{ij}},$$

where $c$ is the total molar concentration and $D_{ij}=D_{ji}>0$. Since $P$ is uniform, $d\ln Q/dz=\sum_i(\nu_i/x_i)\,dx_i/dz$. Inserting $J_i=\nu_iJ$ gives

$$\frac{d\ln Q}{dz}=J\sum_i\sum_{j\ne i}\frac{1}{cD_{ij}}\left(\nu_i\nu_j-\frac{x_j\nu_i^2}{x_i}\right).$$

Each pair of species occurs twice, once in each order. Its two terms add up to

$$2\nu_i\nu_j-\frac{x_j\nu_i^2}{x_i}-\frac{x_i\nu_j^2}{x_j}=-x_ix_j\left(\frac{\nu_i}{x_i}-\frac{\nu_j}{x_j}\right)^2 .$$

Hence $d\ln Q/dz=-J\,\rho$, with

$$\rho=\sum_{i<j}\frac{x_ix_j}{cD_{ij}}\left(\frac{\nu_i}{x_i}-\frac{\nu_j}{x_j}\right)^2>0 .$$

The sum cannot vanish, because $\nu/x$ is negative for the agent and positive for a product. Integrating from the hot end to the cold end, with equilibrium at both, yields

$$\ln K(T_h)-\ln K(T_c)=J\int_0^L\rho\,dz .\tag{2}$$

This has the form of Ohm's law: a driving difference equals a flux times a positive resistance. With (1), $\Delta H>0$ throughout the interval means $J>0$, from hot to cold, and $\Delta H<0$ means the reverse. The diffusivities affect the rate but not the sign.

**Reaction speed.** Let the surfaces be slow, with $J=k_h(1-Q_h/K_h)$ at the hot face and $J=k_c(Q_c/K_c-1)$ at the cold face. If $J>0$, then $Q_h<K_h$ and $Q_c>K_c$, so

$$\ln K_h-\ln K_c>\ln Q_h-\ln Q_c=J\int_0^L\rho\,dz>0 .$$

If $J<0$, all the inequalities reverse. The sign of $J$ is thus still that of $\ln K_h-\ln K_c$. Surface kinetics can throttle the transport but cannot turn it round.

## What "vapour production" means

The useful measure is the converted fraction $\lambda$ of the agent. From $b$ moles of agent, $b(1-\lambda)$ remain and $\nu_j\lambda$ of each product form. The total is $N=b+(s-b)\lambda$, so

$$\ln K=\sum_j\nu_j\ln\frac{P\nu_j\lambda}{N}-b\ln\frac{Pb(1-\lambda)}{N}.$$

At fixed $P$, with $dN/d\lambda=s-b$,

$$\frac{d\ln K}{d\lambda}=\frac{s}{\lambda}+\frac{b}{1-\lambda}-\frac{(s-b)^2}{N}.$$

Over the common denominator $\lambda(1-\lambda)N$, the numerator is

$$[s(1-\lambda)+b\lambda][b(1-\lambda)+s\lambda]-\lambda(1-\lambda)(s-b)^2 .$$

The first product equals $sb[(1-\lambda)^2+\lambda^2]+(s^2+b^2)\lambda(1-\lambda)$. Subtracting the last term leaves $sb[(1-\lambda)+\lambda]^2=sb$. Therefore

$$\frac{d\ln K}{d\lambda}=\frac{sb}{\lambda(1-\lambda)N}>0,\qquad
\frac{d\lambda}{dT}=\frac{\lambda(1-\lambda)N}{sb}\,\frac{\Delta H}{RT^2}.\tag{3}$$

An endothermic reaction converts more agent at the hot end. The gas arriving at the cold end holds more A than equilibrium allows there, and the excess deposits.

## How large the rate is

A closed formula follows if all diffusivities equal $D$. The Maxwell–Stefan equations then reduce to

$$J_i=-cD\frac{dx_i}{dz}+x_iJ_{\rm tot},\qquad J_{\rm tot}=(s-b)J .$$

For two products, the difference $u=x_j/\nu_j-x_k/\nu_k$ carries no flux, so $cD\,u'=uJ_{\rm tot}$. Its solution is a constant times an exponential and keeps one sign along the tube. If the tube was charged with agent and stoichiometric solid alone, the inventory requires $\int c\,u\,dz=0$, and so $u=0$ everywhere. All products then share one value $y=x_j/\nu_j$.

Let $w=x_B/b+y$ count the agent, free and bound, in units of $b$ molecules. It has no net flux either, so $cD\,w'=wJ_{\rm tot}$. Since $y=\lambda w$,

$$J=-cD\left(y'-\frac{y\,w'}{w}\right)=-cD\,w\,\frac{d\lambda}{dz}.\tag{4}$$

The mole fractions sum to one, $b(1-\lambda)w+s\lambda w=1$, which gives $w=1/N$. Integration over the tube yields

$$J\int_0^L\frac{dz}{cD}=\int_{\lambda_c}^{\lambda_h}\frac{d\lambda}{N}=\frac{1}{s-b}\ln\frac{N_h}{N_c},\tag{5}$$

with the limit $(\lambda_h-\lambda_c)/b$ for $s=b$.

If the gas in the tube has the equilibrium conversion of its local temperature, which holds approximately for a small temperature difference spread evenly along the tube, (3) and (4) combine to

$$J\simeq-\frac{cD}{sb}\,\lambda(1-\lambda)\frac{\Delta H}{RT^2}\frac{dT}{dz}.$$

The factor $\lambda(1-\lambda)$ explains why a large $K$ is no advantage in itself. If hardly any agent is converted, little A is carried; if nearly all is converted at both ends, little is released at the cold one. At given temperature, gradient and $cD$, the best conversion in this model is one half.

## Zinc sulfide with iodine

For $\mathrm{ZnS(s)+I_2\rightleftharpoons ZnI_2+\tfrac12S_2}$ we have $b=1$, $s=3/2$ and $N=1+\lambda/2$. Take the rough values $\Delta H=140$ kJ/mol and $\Delta S=125$ J/(mol K), both constant, a total pressure of 1 bar, and a tube 10 cm long and 15 mm wide. These give $K=2.72$ at 1200 K and 0.761 at 1100 K. The conversions are $\lambda_h=0.8340$ and $\lambda_c=0.6113$. The hot value can be checked by hand:

$$K=\frac{\lambda}{1-\lambda}\sqrt{\frac{P\lambda}{2+\lambda}}=\frac{0.834}{0.166}\sqrt{\frac{0.834}{2.834}}\approx2.73 ,$$

which agrees with the value above within the rounding of $\lambda_h$.

With $D=0.4$ cm²/s at the mean temperature of 1150 K, a linear temperature profile and $D\propto T^{1.75}/P$, the variation of $cD$ along the tube changes the path integral by just 0.04 %. The scaled flux is

$$\frac{JL}{cD}\approx2\ln\frac{1.4170}{1.3057}\approx0.1636 .$$

Solving the separate species equations, with the flux and the hot-end composition unknown, gives the same value. Since $c=P/RT$,

$$J\approx0.1636\,\frac{(10^5\ \mathrm{Pa})(4\times10^{-5}\ \mathrm{m^2/s})}{R\,(1150\ \mathrm K)(0.10\ \mathrm m)}\approx6.8\times10^{-4}\ \mathrm{mol/(m^2\,s)} .$$

Multiplied by the tube cross-section and the molar mass of ZnS, this is about 1.0 g per day. Spread over the full cross-section at a density of 4.1 g/cm³, it is a growth rate of about 59 µm/h.

The direction was also tested where it might have failed. With unequal diffusivities, scaled from the molecular masses while the pair I₂–ZnI₂ keeps the value $D$ used above, the scaled flux is 0.189 and the scaled resistance 6.77. Their product is 1.28, which equals $\ln K_h-\ln K_c$, as (2) requires. Reversing the sign of $\Delta H$, while keeping $K$ at 1150 K and these diffusivities fixed, gives a flux of −0.184, from cold to hot.

Surface speed was tested with equal diffusivities, with $k=0.5$ at the slower face and $k=50$ at the faster one, in units of $cD/L$. The size of the flux depends on these values and not only on their ratio: at the same ratio it is about 0.06 for a slower constant of 0.1 and about 0.16 for 5. The sign does not change. The endothermic reaction still transports towards the cold end, at 0.132, when its hot face is 100 times slower than its cold face. The exothermic one still transports towards the hot end, at −0.130, when its hot face is 100 times faster.

## When the agent falls apart

Iodine molecules dissociate at these temperatures. Take $\Delta H_d=155$ kJ/mol and $\Delta S_d=108$ J/(mol K), again rough. There are then two gas equilibria, and the sign of a single $\Delta H$ no longer settles the direction.

The argument leading to (4) survives for equal diffusivities if it is applied to elements. Define

$$w=x_{\mathrm{I_2}}+x_{\mathrm{ZnI_2}}+\tfrac12x_{\mathrm I},\qquad \lambda=\frac{x_{\mathrm{ZnI_2}}}{w}.$$

Iodine as an element has no net flux, so $cD\,w'=wJ_{\rm tot}$, even if $J_{\rm tot}$ varies along the tube. If direct sublimation of ZnS is neglected, zinc is carried by $\mathrm{ZnI_2}$ alone, so $J=-cD\,w\,d\lambda/dz$ as before. The direction is set by the total solubility $\lambda$, the zinc held per pair of iodine atoms.

At 1 bar the solubilities become 0.785 (hot) and 0.589 (cold). The transport keeps its direction and is weaker by about 14 %, estimated with the mean of the two end values of $w$.

Lower pressure favours atoms. When they dominate the free iodine, the reaction that matters is $\mathrm{ZnS+2I\rightleftharpoons ZnI_2+\tfrac12S_2}$, whose heat is $140-155=-15$ kJ/mol. This is exothermic, and the direction should reverse. At $10^{-4}$ bar, with the same end temperatures, the solubility in this model is indeed 0.507 at the hot end and 0.526 at the cold end. At so low a pressure the mean free path is already a millimetre or two, so collisions with the wall begin to matter in a tube of this width and the diffusion model is only rough.

In this model the reversal comes at about 3 mbar. That figure rests on a small difference between two rough heats. If the difference were positive, the atomic limit would not reverse at all. The model also leaves out the direct sublimation of ZnS to zinc vapour and $\mathrm{S_2}$. At 1200 K the pressure of this vapour is of the order of $10^{-4}$ bar, as large as the total pressure in the example. Sublimation is strongly endothermic, so it favours transport towards the cold end and can remove the reversal altogether. The low-pressure case therefore illustrates the effect of atoms and is not a prediction for real zinc sulfide. The rule about endothermic volatilisation remains sound, provided that the reaction is written with the gas species actually present.

## Effects left out

**Thermal diffusion.** A temperature gradient by itself partly separates heavy from light molecules. It adds $-x_i\sum_j\alpha_{ij}x_j\,d\ln T/dz$ to $dx_i/dz$, with $\alpha_{ij}=-\alpha_{ji}$. Repeating the integration that led to (2) gives

$$J\int_0^L\rho\,dz=\int_{T_c}^{T_h}\left(\frac{\Delta H}{RT}+\sum_{i,j}\nu_i\alpha_{ij}x_j\right)\frac{dT}{T}.$$

The sign rule therefore needs $|\Delta H|$ well above a heat of order $\alpha RT$. For a rough factor of 0.5 this is about 5 kJ/mol. In the example, where the factor is also scaled by the relative mass difference of each pair, the rate changes by −0.5 %. For a reaction heat of a few kJ/mol the sign rule should not be trusted.

**Convection.** In a horizontal tube, hot gas flows along the top towards the cold end and cold gas returns below. Let $\Gamma$ be the relative density gradient along the tube, $\nu_k$ the kinematic viscosity, $a$ the tube radius, $y$ now the height above the axis and $r$ the distance from it. Hydrostatic balance in each cross-section gives $\nu_k\nabla^2v=-g\Gamma y$ for the axial velocity. Since $\nabla^2(yr^2)=8y$, the solution that vanishes at the wall is

$$v=\frac{g\Gamma}{8\nu_k}\,y(a^2-r^2).$$

This flow tilts the composition by $f\,dx/dz$, where $D\nabla^2f=v$ and no gas enters the wall:

$$f=\frac{g\Gamma}{8\nu_kD}\,y\left(\frac{a^2r^2}{8}-\frac{r^4}{24}-\frac{a^4}{6}\right).$$

The mean convective flux $c\langle vf\rangle\,dx/dz$ acts as added diffusion. Averaging over the cross-section,

$$\frac{D_{\rm eff}}{D}=1-\frac{\langle vf\rangle}{D}=1+\frac{7}{46080}\left(\frac{g\Gamma a^4}{\nu_kD}\right)^2 .$$

This holds for a long tube, $a\ll L$. With a rough viscosity of $5\times10^{-5}$ Pa s the bracket is 39 and the addition 24 %. The addition varies as $1/D^2$, so this figure is sensitive to the rough diffusivity: for $D=0.27$ cm²/s it would be about 50 %. Near the end walls the flow turns back and mixes less, so in a tube as short as this one the addition is somewhat smaller. Both $1/\nu_k$ and $1/D$ are proportional to $P$, so at fixed $\Gamma$ the addition grows as $P^4a^8$. A somewhat wider or more strongly charged tube soon leaves the diffusion regime.

**Pressure.** The viscous pressure drop of the Stefan flow is about $2\times10^{-5}$ Pa, so uniform pressure is an excellent assumption here.

## Reading the example and using the rule

The gas in the example corresponds to an iodine charge of about 2 mg per cm³ of tube volume. The calculated 1 g per day belongs to a model with fast surfaces and rough inputs. Taken one at a time, convection raises it by somewhat less than the long-tube value of 24 %, and dissociation lowers it by about 14 %. The effect of unequal diffusivities depends on what the single value $D$ stands for. If it belongs to the slowest pair, I₂–ZnI₂, as above, they raise the rate by 15 %; if it is the mean of the three pair values, they lower it by about 19 %. A kinetic-theory estimate with Lennard-Jones parameters, treating ZnI₂ like I₂, gives about 0.2 cm²/s for the pair I₂–ZnI₂ and about 0.4 cm²/s for the pairs with S₂. On that estimate the value 0.4 cm²/s fits the fastest pairs, the diffusive rate is nearer 0.7 g per day, and convection adds roughly twice the percentage quoted above. For equal diffusivities, slow surfaces also lower the rate, because the conversion then falls at the hot end and rises at the cold end in (5). The amount is not estimated here for real crystals. A real deposit may also cover just part of the cross-section, and its local growth rate then differs from 59 µm/h.

For a new system, the working order is as follows.

- List the gas species that are present in quantity at the intended temperatures and pressure, including fragments of the agent and the vapour of the solid itself.
- If one reaction dominates, the sign of its heat gives the direction, provided that this heat is large compared with $\alpha RT$. Put the source at the hot end for an endothermic reaction and at the cold end for an exothermic one.
- If several reactions matter, calculate the total solubility at both temperatures and put the source where it is larger. This criterion was derived for equal diffusivities, so a small difference leaves the direction open.
- If transport is weak although the heat is large, look at the conversion. In the example it exceeds one half at both ends. At fixed temperatures a higher pressure would lower it, because the reaction increases the number of gas molecules, and would also suppress dissociation. The gain ends once the two conversions lie on either side of one half, near 10 bar in the example, and the price is stronger convection.

The numerical output below lists the inputs and results.

## Calculated quantities

```
Hot temperature: 1200 K
Cold temperature: 1100 K
Total pressure: 1 bar
Volatilisation heat (rough): 140 kJ/mol
Volatilisation entropy (rough): 125 J/(mol K)
Tube length: 10 cm
Tube inner diameter: 15 mm
Diffusivity at mean temperature (rough): 0.4 cm2/s
Gas viscosity (rough): 5e-05 Pa s
ZnS density (rough): 4.1 g/cm3
K hot: 2.724
K cold: 0.7608
ln K hot minus ln K cold: 1.276
Converted fraction hot: 0.834
Converted fraction cold: 0.6113
Mole fraction ZnI2, hot / cold: 0.5885 / 0.4682
Mole fraction S2, hot / cold: 0.2943 / 0.2341
Mole fraction I2, hot / cold: 0.1172 / 0.2977
Path factor from c*D(T): 1.00041
Scaled flux, closed form: 0.163599
Scaled flux, solved species equations: 0.163599
Flux of ZnS: 0.0006844 mol/(m2 s)
Transport rate: 1.02e+03 mg/day
Growth over full cross-section: 58.6 um/h
Iodine charge: 1.95 mg/cm3
Unequal D: scaled flux: 0.1886
Unequal D: scaled resistance: 6.765
Unequal D: flux times resistance: 1.276
Unequal D: rate change: 15.3 %
Exothermic mirror, unequal D: scaled flux: -0.1843
Endothermic, hot face 100x slower: scaled flux: 0.1321
Exothermic, hot face 100x faster: scaled flux: -0.13
Thermal diffusion factor scale (rough): 0.5
Thermal diffusion: rate change: -0.476 %
Thermal diffusion heat scale: 4.8 kJ/mol
Convection driving number: 39.4
Convection: added diffusivity: 24 %
Viscous pressure drop: 2.3e-05 Pa
I2 dissociation heat (rough): 155 kJ/mol
I2 dissociation entropy (rough): 108 J/(mol K)
Volatilisation heat with I atoms: -15 kJ/mol
I atom pressure hot: 0.0897 bar
I atom pressure cold: 0.0718 bar
Solubility with atoms, hot: 0.7851
Solubility with atoms, cold: 0.5891
Dissociation: estimated rate change: -14.4 %
Low test pressure: 0.0001 bar
Solubility at low pressure, hot: 0.5068
Solubility at low pressure, cold: 0.5255
Reversal pressure (model): 3.2 mbar
```
